# The g Tensor of a Trapped Spin in One p Orbital

A charge-trapping memory layer stores electrons or holes at defects. When a trap holds an odd number of electrons it usually carries an unpaired spin, and electron spin resonance then gives the magnetic field at which that spin absorbs microwaves of a fixed frequency. For some traps this field changes as the crystal is turned. The change carries information about the orbital that holds the spin, and the case worked out here is the simplest one: the spin occupies a single p orbital on one atom.

Let the orbital be $p_z$, and let the surroundings of the atom place $p_x$ and $p_y$ at other energies. Take first one electron, with $p_z$ lowest and orbital energies $\varepsilon_x,\varepsilon_y>\varepsilon_z$. With $\mathbf L$ and $\mathbf S$ in units of $\hbar$, and $g_e=2.0023$ taken positive, the Hamiltonian is

$$H=H_0+\zeta\,\mathbf L\cdot\mathbf S+\mu_B\mathbf B\cdot(\mathbf L+g_e\mathbf S).$$

Here $H_0$ contains the orbital energies, $\zeta>0$ is the one-electron spin-orbit constant, and $\mathbf L$ is taken about the nucleus. Both $\zeta$ and $\mu_BB$ are assumed small compared with the level splittings. The aim is a Hamiltonian for the two spin states alone, $\mu_B\mathbf B\cdot\mathbf g\cdot\mathbf S$, which defines the tensor $\mathbf g$.

The orbital matrix elements follow from $\mathbf L=-i\,\mathbf r\times\nabla$. Write the orbitals as $xf(r)$, $yf(r)$ and $zf(r)$. A rotation generator gives zero on $f(r)$, so it acts on the prefactor alone:

$$L_x\,zf=-i(y\partial_z-z\partial_y)zf=-i\,yf,$$
$$L_y\,zf=-i(z\partial_x-x\partial_z)zf=+i\,xf,$$
$$L_z\,zf=-i(x\partial_y-y\partial_x)zf=0.$$

Thus $L_x|z\rangle=-i|y\rangle$, $L_y|z\rangle=i|x\rangle$ and $L_z|z\rangle=0$. None of these results contains $|z\rangle$ itself, so $\langle z|\mathbf L|z\rangle=0$. To first order the orbital motion therefore contributes nothing, and the spin keeps $g_e$.

In second order the perturbation takes the system from $|z\rangle$ to an excited orbital $|n\rangle$ and back. The term $g_e\mu_B\mathbf B\cdot\mathbf S$ cannot do this, because it leaves the orbital unchanged. The remaining terms combine into $\mathbf L\cdot(\zeta\mathbf S+\mu_B\mathbf B)$. With

$$\Lambda_{ij}=\sum_n\frac{\langle z|L_i|n\rangle\langle n|L_j|z\rangle}{E_n-E_z},$$

the effective Hamiltonian in the spin doublet is

$$H_{\rm eff}=g_e\mu_B\mathbf B\cdot\mathbf S-\sum_{ij}\Lambda_{ij}(\zeta S_i+\mu_BB_i)(\zeta S_j+\mu_BB_j).$$

In real orbitals the elements of $\mathbf L$ are imaginary, so each product in $\Lambda_{ij}$ is real and $\Lambda_{ij}=\Lambda_{ji}$. The product of brackets now gives three kinds of term.

The term in $\zeta^2$ contains $\sum_{ij}\Lambda_{ij}S_iS_j$. Since $\Lambda$ is symmetric, only the symmetric part of $S_iS_j$ counts, which for spin one-half is $\delta_{ij}/4$. The term equals $-\zeta^2\,\mathrm{tr}\Lambda/4$ and moves both spin states together. The term in $B^2$ contains no spin operator and does not split them either. The two cross terms are equal by the symmetry of $\Lambda$, and their sum is

$$-\zeta\mu_B\sum_{ij}\Lambda_{ij}(S_iB_j+B_iS_j)=-2\zeta\mu_B\,\mathbf B\cdot\Lambda\cdot\mathbf S.$$

Comparison with $\mu_B\mathbf B\cdot\mathbf g\cdot\mathbf S$ gives

$$g_{ij}=g_e\delta_{ij}-2\zeta\Lambda_{ij}.$$

Because $L_x$ reaches only $p_y$ and $L_y$ reaches only $p_x$, each with an element of modulus one, the off-diagonal elements vanish and

$$\Lambda_{xx}=\frac1{\varepsilon_y-\varepsilon_z},\qquad \Lambda_{yy}=\frac1{\varepsilon_x-\varepsilon_z},\qquad \Lambda_{zz}=0.$$

The principal values are therefore

$$g_{zz}=g_e,\qquad g_{xx}=g_e-\frac{2\zeta}{\varepsilon_y-\varepsilon_z},\qquad g_{yy}=g_e-\frac{2\zeta}{\varepsilon_x-\varepsilon_z}.$$

A field along $x$ measures the distance to $p_y$, and a field along $y$ the distance to $p_x$. If both side orbitals lie at the same distance $\Delta$ above $p_z$,

$$g_\parallel=g_e,\qquad g_\perp=g_e-\frac{2\zeta}{\Delta}.$$

The mechanism can be seen by treating the field first. A field along $x$ changes the orbital to $|z\rangle+i(\mu_BB/\Delta)|y\rangle$ in first order. This complex mixture circulates about $x$, with

$$\langle L_x\rangle=-\frac{2\mu_BB}{\Delta}.$$

Spin-orbit coupling then adds $\zeta\langle L_x\rangle S_x=-(2\zeta/\Delta)\mu_BBS_x$, which is the shift just found. A field along $z$ induces no such circulation, because rotation about $z$ leaves $p_z$ unchanged.

A trap can hold a hole instead: five electrons fill the shell except for one place in $p_z$, which is now the highest orbital, a distance $\Delta$ above the other two. Let $c_p^\dagger$ create an electron in spin orbital $p$. Any one-electron operator $O$ can be reordered by the anticommutation rule,

$$\sum_{pq}O_{pq}c_p^\dagger c_q=\mathrm{tr}\,O-\sum_{pq}O_{pq}c_qc_p^\dagger .$$

Since $c_q$ creates a hole, the matrix acting on the hole is $-O^{T}$. The orbital energies change sign, so the hole has its lowest energy in $p_z$. The matrices of $\mathbf L$ are antisymmetric in real orbitals, so $-L_k^T=L_k$. For the spin, $-S_k^T$ becomes $S_k$ after a rotation of the spin basis by $\pi$ about $y$. The Zeeman term thus keeps its form. The spin-orbit term does not:

$$-(L_kS_k)^T=-L_k^TS_k^T=L_kS_k^T\;\longrightarrow\;-L_kS_k .$$

Electron repulsion, if it is rotation-invariant within the shell, adds the same constant to all six hole states, since rotations of orbital and spin connect them all. A hole is therefore the one-particle problem with $\zeta\to-\zeta$ and positive excitation energy $\Delta$:

$$g_\parallel=g_e,\qquad g_\perp=g_e+\frac{2\zeta}{\Delta}\qquad\text{(hole)}.$$

The sign of the perpendicular shift tells an electron in the lowest p orbital from a hole in the highest one, within this model.

The axial case can also be solved without expanding in $\zeta/\Delta$, which shows how good the second-order result is. Return to the electron and use orbitals $|m\rangle$ with $L_z=m$, where $|0\rangle=|z\rangle$. Since

$$\mathbf L\cdot\mathbf S=L_zS_z+\tfrac12(L_+S_-+L_-S_+),$$

the state $|0\uparrow\rangle$ mixes with $|1\downarrow\rangle$ alone. With $L_+|0\rangle=\sqrt2\,|1\rangle$, the matrix in these two states is

$$\begin{pmatrix}0&\zeta/\sqrt2\\ \zeta/\sqrt2&\Delta-\zeta/2\end{pmatrix}.$$

Its lower state and the time-reversed partner are

$$|+\rangle=\cos\theta|0\uparrow\rangle-\sin\theta|1\downarrow\rangle,\qquad |-\rangle=\cos\theta|0\downarrow\rangle-\sin\theta|{-1}\uparrow\rangle,$$

$$\tan2\theta=\frac{\sqrt2\,\zeta}{\Delta-\zeta/2},\qquad 0\le2\theta<\pi .$$

For a field along $z$, the state $|+\rangle$ has $\langle L_z\rangle=\sin^2\theta$ and $\langle S_z\rangle=\tfrac12\cos2\theta$. The partner has the opposite values, so to first order in $B$

$$g_\parallel=2\langle L_z+g_eS_z\rangle=g_e\cos2\theta+2\sin^2\theta .$$

For a field along $x$ the required element is $\langle+|L_x+g_eS_x|-\rangle$. The spin part is $\tfrac12\cos^2\theta$ times $g_e$. The orbital part has two equal contributions, each $-\sin\theta\cos\theta/\sqrt2$. Doubling the sum gives

$$g_\perp=g_e\cos^2\theta-\sqrt2\sin2\theta .$$

For small $\zeta/\Delta$, $\sin2\theta\approx\sqrt2(\zeta/\Delta+\zeta^2/2\Delta^2)$ and $\sin^2\theta\approx\zeta^2/2\Delta^2$, so

$$g_\parallel\approx g_e-(g_e-1)\frac{\zeta^2}{\Delta^2},\qquad g_\perp\approx g_e-\frac{2\zeta}{\Delta}-\Bigl(1+\frac{g_e}{2}\Bigr)\frac{\zeta^2}{\Delta^2}.$$

The axial shift is absent in second order, counting one power of $\zeta$ and one of $B$, but it appears with the next power of $\zeta$. For a hole, $\zeta$ is replaced by $-\zeta$; in that case $2\theta$ lies between $-\pi/2$ and $0$.

The opposite limit, $\Delta\to0$ for the electron, gives $\tan2\theta=-2\sqrt2$, hence $\cos2\theta=-1/3$ and $\sin2\theta=2\sqrt2/3$. Then $g_\parallel=(4-g_e)/3$ and $g_\perp=-(4-g_e)/3$. The common magnitude, about $2/3$, is that of the $J=1/2$ level of a p electron in a free atom. The sign of $g_\perp$ has no effect on the splitting. In this limit the spin is no longer nearly free, and the second-order formula, which diverges, has failed completely.

For numbers, consider a hole on one nitrogen atom next to an aluminium vacancy in an AlN trapping layer, in the charge state with a single hole. Take the rough round values $\zeta=10$ meV and $\Delta=1$ eV. Then

$$g_\perp-g_e\approx\frac{2\times0.010\ \text{eV}}{1.00\ \text{eV}}=0.020,\qquad g_\perp\approx2.0223 .$$

Diagonalizing the five-electron Hamiltonian for these values in a field of 0.34 T gives $g_\perp=2.0221$ and $g_\parallel=2.0022$, in agreement with the closed forms. The second-order perpendicular shift is about 1% too large. The axial shift is $-1.0\times10^{-4}$, some two hundred times smaller than the perpendicular one. An electron with the same $\zeta$ and $\Delta$ would have $g_\perp=1.982$.

Resonance occurs at $B=h\nu/(g\mu_B)$. At 9.5 GHz this is 339.0 mT for a field along the orbital axis and 335.7 mT across it, a separation of 3.3 mT. At an angle $\beta$ to the axis, the effective Hamiltonian has components $g_\parallel\cos\beta$ and $g_\perp\sin\beta$ along two perpendicular spin directions, so

$$g(\beta)=\sqrt{g_\parallel^2\cos^2\beta+g_\perp^2\sin^2\beta}.$$

The nitrogen nucleus complicates the reading. For $^{14}$N, with spin one, the magnetic dipole coupling to a p electron along its axis is

$$A_\parallel=\frac{\mu_0}{4\pi h}\,g_e\mu_B\,g_N\mu_N\langle r^{-3}\rangle\,\frac45,$$

where $4/5$ is the average of $3\cos^2\vartheta-1$ over the orbital. A restricted open-shell Hartree–Fock calculation of the free nitrogen atom in the cc-pVTZ basis gives $\langle r^{-3}\rangle=3.04\,a_0^{-3}$. With the rough value $g_N=0.404$ this makes $A_\parallel\approx94$ MHz, or 3.3 mT between neighbouring lines. Larger basis sets raise $\langle r^{-3}\rangle$ by 2% to $3.10\,a_0^{-3}$, which gives 96 MHz or 3.4 mT. The charge of the ion matters too: the 2p shell of a negative nitrogen ion is more diffuse, which lowers $\langle r^{-3}\rangle$ and with it the spacing. At 9.5 GHz the hyperfine spacing is thus comparable with the separation due to $g$. At 95 GHz the latter grows to 33 mT while the hyperfine spacing in field stays the same, so the higher frequency separates the two effects far better. The contact part of the coupling and the couplings to neighbouring aluminium nuclei are left out of this estimate.

The same atomic calculation offers a check on the size of $\zeta$. In a central field, $\zeta=\tfrac12\alpha^2\langle Z(r)/r^3\rangle$ in atomic units, where $Z(r)$ is the net charge inside radius $r$ due to the nucleus and the other electrons. The result is 11.6 meV in this basis and 11.9 meV in larger ones, which would raise the shift by 16 to 19% at fixed $\Delta$. The formula leaves out the exchange parts of the two-electron spin-orbit terms, chiefly the coupling of the spin to the orbital motion of the other electrons. In a mean-field estimate these lower $\zeta$ by about 2.5 meV, to a little over 9 meV. The estimate therefore supports the order of magnitude of 10 meV, but not a correction of this size or sign. It also describes a free atom, neither the negative ion nor its bonding in the crystal. The atom's 2p kinetic energy, 51 eV, also sizes the relativistic reduction of the spin moment, $-g_e\langle T\rangle/(mc^2)\approx-2.0\times10^{-4}$. It is twice the axial spin-orbit shift, so the model does not fix the fourth decimal of $g_\parallel$.

Departures from a pure p orbital between equal neighbours matter more. If the side orbitals lie 0.9 eV ($p_x$) and 1.1 eV ($p_y$) below $p_z$, diagonalization gives $g_{xx}=2.0203$ and $g_{yy}=2.0244$. If the trap orbital is a hybrid $a|s\rangle+b|p_z\rangle$, the s part is annihilated by $\mathbf L$, and each of the two matrix elements in $\Lambda_{xx}$ acquires a factor $b$. The perpendicular shift becomes

$$g_\perp-g_e=\pm b^2\,\frac{2\zeta}{\Delta},$$

with the plus sign for a hole, while $g_\parallel$ stays at $g_e$ in this order. For a p share $b^2=0.9$, $g_\perp$ falls to 2.0201. A measured shift therefore gives the combination $b^2\zeta/\Delta$, and the splitting can be deduced from it only if the product $b^2\zeta$ is known from another source.

In a real layer the assumption that the hole stays on one nitrogen may also fail. The vacancy has four nitrogen neighbours, whose orbital axes are taken here to point along the four directions of a tetrahedron. With a rough barrier of 0.3 eV, an attempt rate of $10^{13}$ s$^{-1}$ and thermal activation alone, without tunnelling, the hopping rate is below $10^{-2}$ s$^{-1}$ at 100 K, $9\times10^7$ s$^{-1}$ at 300 K and $6\times10^8$ s$^{-1}$ at 358 K (85 °C). The difference between the axial and perpendicular resonance frequencies at 9.5 GHz, as an angular frequency, is also $6\times10^8$ s$^{-1}$. On these numbers the tensor is static in the cold but not at the upper temperature of use. Equality of the hopping rate and this difference is only a rough marker. For any one field direction the four sites differ by at most about 0.94 of it, and in a four-site exchange model without hyperfine structure the lines already merge near 320 K if the rate is the total rate of leaving a site, or near 290 K if it is the rate to each neighbour. Hopping much faster than this difference, with equal time on each site, would leave the average

$$\bar g=\frac{g_\parallel+2g_\perp}{3}=2.0155$$

for every field direction, and the anisotropy would be lost. Equal times are an assumption even without an applied electric field: in wurtzite AlN the neighbour along the c axis is not equivalent to the other three, and an energy difference between the sites that is not small compared with $k_BT$ would leave part of the anisotropy. For a given attempt rate, setting the hopping rate equal to this frequency difference gives a temperature proportional to the barrier, so a relative error in the barrier passes directly to the temperature of the change. The attempt rate matters too: a factor of ten in it moves this temperature from 358 K to about 470 K or 290 K. By contrast, a strong field of 5 MV/cm acting over 0.1 nm corresponds to 0.05 eV. If $\Delta$ changed by that amount, the perpendicular shift would change by about 5%, or 0.001 in $g$. The same field has a larger effect on the hopping. With roughly 0.19 nm from the vacancy to each nitrogen, a field pointing toward one of them lowers the energy of the hole there by 0.13 eV relative to the other three, about four times $k_BT$ at 358 K. The hole then stays mostly on that site, and the average $\bar g$, which needs equal times on all four, does not apply. Thermal occupation of the side orbitals, with a Boltzmann factor near $10^{-14}$ at 358 K, is negligible.

## Table of computed values

```
free-electron g factor g_e                 2.002319
input spin-orbit constant zeta             10.0 meV
input level splitting Delta                1.00 eV
ratio zeta/Delta                           0.0100
leading perpendicular shift 2 zeta/Delta   0.02000
hole: leading-order g_perp                 2.022319
hole: diagonalized g_parallel              2.002220
hole: diagonalized g_perp                  2.022119
hole: g_parallel - g_e                     -9.922e-05
hole: g_perp - g_e                         0.019799
hole: next-order part of g_perp            -2.006e-04
hole: weight of side orbitals in doublet   4.950e-05
electron: diagonalized g_parallel          2.002218
electron: diagonalized g_perp              1.982120
electron: zero-field doublet shift         -0.05025 meV
9.5 GHz: field for B along axis          339.00 mT
9.5 GHz: field for B across axis         335.66 mT
9.5 GHz: separation of the two           3.34 mT
95.0 GHz: field for B along axis          3390.00 mT
95.0 GHz: field for B across axis         3356.65 mT
95.0 GHz: separation of the two           33.36 mT
free N atom ROHF/cc-pVTZ: zeta estimate    11.59 meV
free N atom: 2p mean of r^-3               3.037 a0^-3
free N atom: 2p kinetic energy             51.0 eV
relativistic mass correction to g          -2.00e-04
side orbitals below p_z: p_x, p_y          0.90, 1.10 eV
unequal side orbitals: g_xx                2.020276
unequal side orbitals: g_yy                2.024357
s admixture: assumed p share               0.90
s admixture: g_perp                        2.020139
14N nuclear g factor (rough input)         0.404
14N dipolar coupling along axis            93.7 MHz
14N dipolar line spacing along axis        3.35 mT
electric field (input)                     5.0 MV/cm
length for field energy (input)            0.10 nm
field energy over that length              0.050 eV
field energy relative to Delta             0.050
hop barrier (rough input)                  0.30 eV
hop attempt rate (rough input)             1.0e+13 1/s
angular frequency spread at 9.5 GHz        5.93e+08 rad/s
hop rate at 100 K                         7.60e-03 1/s
hop rate at 300 K                         9.12e+07 1/s
hop rate at 358 K                         5.98e+08 1/s
g averaged over four neighbours            2.015486
Boltzmann factor of side orbitals, 358 K   8.4e-15
```
